**Layer bias and the Chern number of a moiré valence band**

The program diagonalises a two-layer continuum model in plane waves, with layer bias $U$, potential strength $V$, potential phase $\psi$ and tunnelling $w$. It asserts that the top band has $|C|=1$ at the sampled biases below $U_C$ and $C=0$ at those above. It also asserts that the gap closes at the corner $\kappa_-$, where the top state changes layer. The output gives $U_C=0.601$ meV, against 0.600 meV estimated from the gap and layer polarisations at zero bias. The real-space winding of the local layer field is asserted to be present at $0.9\,U_N$ and absent at $1.1\,U_N$, with $U_N=6\sqrt3\,V|\sin\psi|=103.9$ meV. Further assertions cover the two-orbital model on both sides of $|U|=9t$, with $t$ the intralayer hopping, and a lower bound on the gap at strong bias. The part of the band energy that is odd under time reversal falls by a factor of 4.06 when $U$ doubles from 2000 to 4000 meV, consistent with a $1/U^2$ law.

## Numerical check

```python
"""
Result under test: in the two-layer moire continuum model of one valley, a layer
bias U makes the top valence band trivial (Chern number C = 0). C changes at a
band touching at the corner kappa_minus, where the top state changes layer.
The real-space winding of the local layer field changes at another, larger bias.

Symbols: m mass, a_M moire period, V and psi layer potential, w tunnelling,
U bias (layer b raised by U/2, layer t lowered by U/2), P layer polarisation
(+1 = all in layer b), G1 and G2 reciprocal vectors at 60 degrees.
Energies in meV, lengths in nm; momenta are given as fractions of G1 and G2.
"""
import numpy as np
from scipy import constants as sc

MASS_RATIO, A_M, V, W, PSI = 0.6, 15.0, 10.0, -10.0, np.radians(-90.0)
LAYER_DISTANCE, EPS_R = 0.7, 10.0
KIN = sc.hbar**2 / (2 * MASS_RATIO * sc.m_e) / sc.e * 1e3 * 1e18  # meV nm^2
G_LEN = 4 * np.pi / (np.sqrt(3) * A_M)
B = G_LEN * np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
KAPPA_P = np.array([-1 / 3, -1 / 3])
KAPPA_M = np.array([-2 / 3, 1 / 3])


class PlaneWaves:
    """Plane waves with |G| <= cut * |G1| and the operators in that basis."""

    def __init__(self, cut):
        r = range(-2 * cut, 2 * cut + 1)
        self.n = np.array([(i, j) for i in r for j in r
                           if i * i + j * j + i * j <= cut * cut])
        self.size = len(self.n)
        self.index = {tuple(v): i for i, v in enumerate(self.n)}
        self.pot_b = np.zeros((self.size, self.size), complex)
        self.pot_t = np.zeros_like(self.pot_b)
        for q in [(1, 0), (-1, 1), (0, -1)]:
            s = self.shift(q)
            self.pot_b += V * (np.exp(1j * PSI) * s + np.exp(-1j * PSI) * s.T)
            self.pot_t += V * (np.exp(-1j * PSI) * s + np.exp(1j * PSI) * s.T)
        self.tunnel = np.eye(self.size) + self.shift((0, -1)) + self.shift((1, -1))

    def shift(self, q):
        """Matrix of exp(i Q.r)."""
        s = np.zeros((self.size, self.size))
        for j, v in enumerate(self.n):
            i = self.index.get((v[0] + q[0], v[1] + q[1]))
            if i is not None:
                s[i, j] = 1.0
        return s

    def layer_b(self, k):
        p = (self.n + k - KAPPA_P) @ B
        return self.pot_b - np.diag(KIN * np.sum(p**2, axis=1))

    def hamiltonian(self, k, bias, w=W):
        p = (self.n + k - KAPPA_M) @ B
        lower = self.pot_t - np.diag(KIN * np.sum(p**2, axis=1))
        one = np.eye(self.size) * bias / 2
        t = w * self.tunnel
        return np.block([[self.layer_b(k) + one, t], [t.conj().T, lower - one]])

    def translate(self, u, q):
        """Coefficients at k + Q from those at k."""
        where = [self.index.get((v[0] + q[0], v[1] + q[1]), self.size)
                 for v in self.n]
        x = u.reshape(u.shape[:-1] + (2, self.size))
        x = np.concatenate([x, np.zeros(x.shape[:-1] + (1,))], axis=-1)
        return x[..., where].reshape(u.shape)


def chern_from_grid(u):
    """Chern number from plaquette fluxes; u covers a closed grid of states."""
    def link(x, y):
        return np.sum(x.conj() * y, axis=-1)
    a, b, c, d = u[:-1, :-1], u[1:, :-1], u[1:, 1:], u[:-1, 1:]
    flux = np.angle(link(a, b) * link(b, c) * link(c, d) * link(d, a))
    return -np.sum(flux) / (2 * np.pi)


def polarisation(u):
    half = u.shape[-1] // 2
    weight = np.abs(u)**2
    return weight[..., :half].sum(-1) - weight[..., half:].sum(-1)


N = 12
GRID = (np.arange(N) - N // 2) / N
IDX_P, IDX_M = (2, 2), (10, 10)   # grid places equivalent to the two corners


def scan(basis, bias, w=W):
    """Chern numbers of the top two bands, direct gaps, P of the top band."""
    states = np.zeros((2, N + 1, N + 1, 2 * basis.size), complex)
    gaps = np.zeros((N, N))
    for i, x in enumerate(GRID):
        for j, y in enumerate(GRID):
            e, v = np.linalg.eigh(basis.hamiltonian(np.array([x, y]), bias, w))
            states[0, i, j], states[1, i, j] = v[:, -1], v[:, -2]
            gaps[i, j] = e[-1] - e[-2]
    states[:, N, :N] = basis.translate(states[:, 0, :N], (1, 0))
    states[:, :, N] = basis.translate(states[:, :, 0], (0, 1))
    chern = [chern_from_grid(s) for s in states]
    return chern, gaps, polarisation(states[0, :N, :N])


def field_winding(bias, points=90):
    """Times the local layer field covers the sphere in one moire cell."""
    s = 2 * np.pi * np.arange(points + 1) / points
    g1, g2 = np.meshgrid(s, s, indexing="ij")
    phases = [g1, g2 - g1, -g2]
    up = 2 * V * sum(np.cos(p + PSI) for p in phases)
    down = 2 * V * sum(np.cos(p - PSI) for p in phases)
    t = W * (1 + np.exp(-1j * g2) + np.exp(-1j * (g2 - g1)))
    f = np.stack([t.real, -t.imag, (up - down + bias) / 2], axis=-1)
    f /= np.linalg.norm(f, axis=-1, keepdims=True)

    def solid_angle(a, b, c):
        def dot(x, y):
            return np.sum(x * y, axis=-1)
        return 2 * np.arctan2(dot(a, np.cross(b, c)),
                              1 + dot(a, b) + dot(b, c) + dot(c, a))
    a, b, c, d = f[:-1, :-1], f[1:, :-1], f[1:, 1:], f[:-1, 1:]
    return np.sum(solid_angle(a, b, c) + solid_angle(a, c, d)) / (4 * np.pi)


def two_orbital_chern(bias, t=1.0, t1=3.0, points=48):
    """Upper band of the honeycomb model with one orbital in each layer."""
    s = np.arange(points + 1) / points
    x, y = np.meshgrid(s, s, indexing="ij")

    def band(c):
        p, q = 2 * np.pi * (x - c[0]), 2 * np.pi * (y - c[1])
        return 2 * t * (np.cos(p) + np.cos(q) + np.cos(p + q))
    g = t1 * (1 + np.exp(2j * np.pi * x) + np.exp(2j * np.pi * (x + y)))
    h = np.zeros(x.shape + (2, 2), complex)
    h[..., 0, 0] = band(KAPPA_P) + bias / 2
    h[..., 1, 1] = band(KAPPA_M) - bias / 2
    h[..., 0, 1], h[..., 1, 0] = g, g.conj()
    u = np.linalg.eigh(h)[1][..., :, 1]
    u[-1, :] = u[0, :]
    u[:, -1] = u[:, 0]
    return chern_from_grid(u)


# Two-orbital model: transition at nine times the intralayer hopping
toy = {b: two_orbital_chern(b) for b in (-10.0, -8.0, 0.0, 8.0, 10.0)}
for b, c in toy.items():
    assert abs(abs(c) - (1 if abs(b) < 9 else 0)) < 1e-6

# Corner states of the continuum model and the touching field
small, large = PlaneWaves(4), PlaneWaves(6)


def corner(k, bias):
    e, v = np.linalg.eigh(large.hamiltonian(k, bias))
    return e[-1] - e[-2], polarisation(v[:, -1]), polarisation(v[:, -2]), e[-1]


gap0, p_top, p_second, e_top = corner(KAPPA_M, 0.0)
assert p_top < 0 < p_second and corner(KAPPA_P, 0.0)[1] > 0
e_small = np.linalg.eigvalsh(small.hamiltonian(KAPPA_M, 0.0))[-1]
assert abs(e_small - e_top) < 1e-2
lo, hi = 0.0, 40.0
assert corner(KAPPA_M, hi)[1] > 0
while hi - lo > 1e-5:
    mid = (lo + hi) / 2
    if corner(KAPPA_M, mid)[1] < 0:
        lo = mid
    else:
        hi = mid
U_C = (lo + hi) / 2
gap_at_uc = corner(KAPPA_M, U_C)[0]
assert gap_at_uc < 1e-3
U_est = 2 * gap0 / (p_second - p_top)
assert abs(U_est / U_C - 1) < 0.1
gaps_c = scan(small, U_C)[1]
assert np.unravel_index(np.argmin(gaps_c), gaps_c.shape) == IDX_M

# Real-space winding field
U_N = 6 * np.sqrt(3) * V * abs(np.sin(PSI))
assert abs(abs(field_winding(0.9 * U_N)) - 1) < 1e-6
assert abs(field_winding(1.1 * U_N)) < 1e-6

# Layer b alone, and the bias that is sufficient for a trivial top band
single = np.array([[np.linalg.eigvalsh(small.layer_b(np.array([x, y])))[-2:]
                    for y in GRID] for x in GRID])
gap_b = single[..., 1] - single[..., 0]
s = 2 * np.pi * np.arange(120) / 120
s1, s2 = np.meshgrid(s, s)
max_t = np.max(2 * V * (np.cos(s1 - PSI) + np.cos(s2 - s1 - PSI)
                        + np.cos(-s2 - PSI)))
U_S = max_t - single[..., 0].min() + 9 * W**2 / gap_b.min()
assert abs(scan(small, 2 * U_S, w=0.0)[0][0]) < 1e-3

# Table over the bias
rows = []
for bias in (0.0, 0.7 * U_C, 1.3 * U_C, 0.5 * U_N, 1.1 * U_N, 1.5 * U_S):
    (c1, c2), gaps, pol = scan(small, bias)
    assert abs(c1 - round(c1)) < 1e-3
    assert abs(round(c1)) == (1 if bias < U_C else 0)
    assert pol[IDX_P] > 0 and (pol[IDX_M] > 0) == (bias > U_C)
    if bias == 0.0:
        assert abs(c1 + c2) < 1e-3 and abs(pol.mean()) < 1e-3
        c_second = round(c2)
    if bias > U_S:
        bound = gap_b - 9 * W**2 / (bias + single[..., 0] - max_t)
        assert bound.min() > 0 and np.all(gaps >= bound - 1e-3)
        bound_min = bound.min()
    rows.append((bias, round(c1), round(field_winding(bias)), gaps.min(),
                 pol.mean(), pol[IDX_P], pol[IDX_M]))
assert all(r[4] < s[4] for r, s in zip(rows, rows[1:]))

# Time-reversal-odd part of the top band at strong bias
fine = PlaneWaves(7)


def odd_part(bias, w=W):
    p = KAPPA_M - KAPPA_P
    e = [np.linalg.eigvalsh(fine.hamiltonian(KAPPA_P + sgn * p, bias, w))[-1]
         for sgn in (1, -1)]
    return e[0] - e[1]


odd_1, odd_2 = odd_part(2000.0), odd_part(4000.0)
assert abs(odd_part(2000.0, w=0.0)) < 1e-8
assert abs(odd_1 / odd_2 - 4) < 0.3


def field(bias):
    """Displacement field over eps0, in V/nm."""
    return bias * 1e-3 * EPS_R / LAYER_DISTANCE


print(f"mass: {MASS_RATIO} m_e; moire period: {A_M} nm")
print(f"V = {V} meV; w = {W} meV; psi = {np.degrees(PSI):.0f} deg")
print(f"layer distance: {LAYER_DISTANCE} nm; relative permittivity: {EPS_R}")
print(f"hbar^2/(2m): {KIN:.3f} meV nm^2; |G1|: {G_LEN:.4f} 1/nm")
print("two-orbital model, t1 = 3t: U/t and Chern number of upper band")
for b, c in toy.items():
    print(f"  {b:6.1f}  {round(c):2d}")
print(f"U=0, kappa_minus: gap between top two bands = {gap0:.4f} meV")
print(f"U=0, kappa_minus: P top = {p_top:.4f}, P second = {p_second:.4f}")
print(f"effective hopping, tunnelling included, roughly gap/9: {gap0 / 9:.4f} meV")
print(f"U=0: Chern number of second band = {c_second}")
print(f"touching bias U_C, estimate from U=0: {U_est:.4f} meV")
print(f"touching bias U_C, computed: {U_C:.4f} meV")
print(f"gap at kappa_minus at U_C: {gap_at_uc:.1e} meV")
print(f"real-space winding lost at U_N: {U_N:.2f} meV; U_N/U_C = {U_N / U_C:.1f}")
print(f"D/eps0 at U_C: {field(U_C):.4f} V/nm; at U_N: {field(U_N):.3f} V/nm")
print(f"layer b alone: smallest direct gap = {gap_b.min():.3f} meV")
print(f"layer b alone: lowest second-band energy = {single[..., 0].min():.3f} meV")
print(f"largest potential in layer t: {max_t:.3f} meV")
print(f"sufficient bias for C=0 (gap bound): {U_S:.2f} meV")
print(f"gap bound at last table row: {bound_min:.3f} meV")
print("U (meV) | C | field winding | min gap (meV) | mean P | P(k+) | P(k-)")
for r in rows:
    print(f"{r[0]:8.3f} {r[1]:3d} {r[2]:3d} {r[3]:8.4f} "
          f"{r[4]:8.4f} {r[5]:8.4f} {r[6]:8.4f}")
print(f"odd part of top band, U=2000 meV: {odd_1:.3e} meV")
print(f"odd part of top band, U=4000 meV: {odd_2:.3e} meV")
print(f"ratio of odd parts: {odd_1 / odd_2:.3f}")
print("verified")
```

Running it gives:

```
mass: 0.6 m_e; moire period: 15.0 nm
V = 10.0 meV; w = -10.0 meV; psi = -90 deg
layer distance: 0.7 nm; relative permittivity: 10.0
hbar^2/(2m): 63.500 meV nm^2; |G1|: 0.4837 1/nm
two-orbital model, t1 = 3t: U/t and Chern number of upper band
   -10.0   0
    -8.0  -1
     0.0  -1
     8.0  -1
    10.0   0
U=0, kappa_minus: gap between top two bands = 0.5448 meV
U=0, kappa_minus: P top = -0.8664, P second = 0.9506
effective hopping, tunnelling included, roughly gap/9: 0.0605 meV
U=0: Chern number of second band = 1
touching bias U_C, estimate from U=0: 0.5997 meV
touching bias U_C, computed: 0.6008 meV
gap at kappa_minus at U_C: 3.7e-06 meV
real-space winding lost at U_N: 103.92 meV; U_N/U_C = 173.0
D/eps0 at U_C: 0.0086 V/nm; at U_N: 1.485 V/nm
layer b alone: smallest direct gap = 21.883 meV
layer b alone: lowest second-band energy = 3.137 meV
largest potential in layer t: 51.962 meV
sufficient bias for C=0 (gap bound): 89.95 meV
gap bound at last table row: 11.578 meV
U (meV) | C | field winding | min gap (meV) | mean P | P(k+) | P(k-)
   0.000  -1  -1   0.5449  -0.0000   0.8664  -0.8664
   0.421  -1  -1   0.1643   0.2701   0.8717  -0.8607
   0.781   0  -1   0.1619   0.4839   0.8760   0.9522
  51.962   0  -1  18.3871   0.9869   0.9854   0.9878
 114.315   0   0  20.3372   0.9948   0.9945   0.9950
 134.927   0   0  20.5841   0.9959   0.9957   0.9960
odd part of top band, U=2000 meV: -1.491e-06 meV
odd part of top band, U=4000 meV: -3.669e-07 meV
ratio of odd parts: 4.064
verified
```
